# Parallel Borders of Si2N2O on the Nitrogen–Oxygen Pressure Plot

## 1. The symmetry that fixes the slope

Silicon nitride, silicon oxynitride and silicon dioxide share one counting rule. If a formula unit contains $n_{Si}$, $n_N$ and $n_O$ atoms, then

$$3n_N+2n_O=4n_{Si}.\tag{1}$$

For Si$_3$N$_4$ this reads $12+0=12$, for Si$_2$N$_2$O it reads $6+2=8$, and for SiO$_2$ it reads $0+4=4$. It is the usual valence balance, but only the counting is needed here.

Let the solids be in contact with N$_2$ and O$_2$ at a fixed temperature $T$. Dimensional analysis allows the pressures to enter a logarithm only as ratios to a standard pressure $p_0$, so the coordinates are

$$x=\log_{10}\frac{p_{O_2}}{p_0},\qquad y=\log_{10}\frac{p_{N_2}}{p_0},\qquad p_0=1\ \text{bar}.$$

In an ideal gas, raising $y$ by $\delta y$ raises the chemical potential of a nitrogen atom by $\tfrac12L\,\delta y$, where $L=kT\ln10$ and $k$ is Boltzmann's constant. The factor $\tfrac12$ appears because a molecule carries two atoms. Oxygen behaves in the same way with $x$.

Now move the gas along the direction $(\delta x,\delta y)=(2s,3s)$. The free energy of a solid, counted per silicon atom and net of the gas atoms it has taken up, changes by

$$-\frac{1}{n_{Si}}\left(\frac{n_N}{2}\,3sL+\frac{n_O}{2}\,2sL\right)
=-\frac{sL}{2}\,\frac{3n_N+2n_O}{n_{Si}}=-2sL.\tag{2}$$

The change is the same for all three solids, so their order of stability does not change. A border between any two of them must therefore run along $(2,3)$, which is a slope of $3/2$. Energies can set the position of a border but not its direction.

Elemental silicon has $n_N=n_O=0$ and breaks rule (1). Its free energy does not share the shift (2), and this is why the parallel borders end where silicon becomes stable.

## 2. Assumptions and the gas law

The solids are pure, of fixed composition and in the same form to which their free energies refer, so their activities are one. The gases are ideal, and the effect of pressure on the solids is neglected. The algebra holds in atomic units with $k$ retained; numerical energies are in eV.

The logarithmic law used above follows from counting states. For $N$ independent molecules in a volume $V$, the partition function is $Z=(cV)^N/N!$, where $c$ depends on temperature and on the kind of molecule. The free energy is $F=-kT\ln Z$. Adding one molecule gives

$$\mu=F(N+1)-F(N)=-kT\ln\frac{cV}{N+1}\simeq kT\ln\frac{N}{cV},$$

where the last step uses $N\gg1$. The pressure is $p=-\partial F/\partial V=NkT/V$, so $N/V=p/kT$ and

$$\mu=kT\ln\frac{p}{c\,kT}=\mu^0+kT\ln\frac{p}{p_0},\qquad
\mu^0=kT\ln\frac{p_0}{c\,kT}.\tag{3}$$

Since $\ln u=\ln10\,\log_{10}u$, the pressure terms are $Ly$ for N$_2$ and $Lx$ for O$_2$.

## 3. The quantity to minimise

Let $g$ be the free energy of one formula unit of a solid and $g_{Si}$ that of one atom of elemental silicon. The formation free energy at standard gas pressure is

$$G=g-n_{Si}g_{Si}-\frac{n_N}{2}\mu^0_{N_2}-\frac{n_O}{2}\mu^0_{O_2}.$$

The gas can supply or accept nitrogen and oxygen, while the amount of silicon is fixed. The stable solid therefore has the lowest free energy per silicon atom after the cost of its gas atoms has been subtracted. Measured from elemental silicon, this quantity is

$$\varphi=\frac{1}{n_{Si}}\left(g-\frac{n_N}{2}\mu_{N_2}-\frac{n_O}{2}\mu_{O_2}\right)-g_{Si}
=\frac{1}{n_{Si}}\left(G-\frac{n_N}{2}Ly-\frac{n_O}{2}Lx\right).\tag{4}$$

The second form follows on inserting (3) and the definition of $G$. Label Si$_3$N$_4$, Si$_2$N$_2$O and SiO$_2$ by 1, 2 and 3. Then

$$\varphi_1=\frac{G_1}{3}-\frac23Ly,\qquad
\varphi_2=\frac{G_2}{2}-\frac12Ly-\frac14Lx,\qquad
\varphi_3=G_3-Lx,\tag{5}$$

and $\varphi=0$ for elemental silicon.

## 4. The two borders

**Nitride and oxynitride.** Multiply $\varphi_1-\varphi_2$ by 6 to clear the fractions:

$$6(\varphi_1-\varphi_2)=2G_1-3G_2-Ly+\tfrac32Lx.$$

Define $\Delta G_A=3G_2-2G_1$ and $\log_{10}K_A=-\Delta G_A/L$. Then

$$6(\varphi_1-\varphi_2)=L\left(\tfrac32x+\log_{10}K_A-y\right).\tag{6}$$

The border is where this vanishes:

$$y=\tfrac32x+\log_{10}K_A.\tag{7}$$

Above the line the bracket in (6) is negative, so $\varphi_1<\varphi_2$ and the nitride is favoured. Below it the oxynitride is favoured.

**Oxynitride and oxide.** Multiplying by 2 is enough here:

$$2(\varphi_2-\varphi_3)=G_2-2G_3-Ly+\tfrac32Lx.$$

The oxygen coefficient is $-\tfrac12+2=\tfrac32$. With $\Delta G_B=2G_3-G_2$ and $\log_{10}K_B=-\Delta G_B/L$, the border is

$$y=\tfrac32x+\log_{10}K_B,\tag{8}$$

with oxynitride above and oxide below.

The same results follow from the balanced reactions

$$\text{A:}\quad 2\,\mathrm{Si_3N_4}+\tfrac32\mathrm{O_2}\rightarrow3\,\mathrm{Si_2N_2O}+\mathrm{N_2},$$

$$\text{B:}\quad \mathrm{Si_2N_2O}+\tfrac32\mathrm{O_2}\rightarrow2\,\mathrm{SiO_2}+\mathrm{N_2}.$$

Reaction A has 6 Si, 8 N and 3 O on each side; reaction B has 2 Si, 2 N and 4 O. Each consumes $\tfrac32$ O$_2$ and releases one N$_2$. At equilibrium the free energy does not change when a reaction advances a little, so $\Delta G+Ly-\tfrac32Lx=0$, which is (7) or (8). This form also applies to a closed vessel, where the pressures adjust until the condition is met, provided both solids remain.

## 5. When the oxynitride field exists

Equal slopes do not guarantee a strip between the lines. Consider the reaction without gas,

$$\text{C:}\quad \mathrm{Si_3N_4}+\mathrm{SiO_2}\rightarrow2\,\mathrm{Si_2N_2O},\qquad
\Delta G_C=2G_2-G_1-G_3.$$

From (5), in $4\varphi_2-3\varphi_1-\varphi_3$ the nitrogen terms add to $(-2+2)Ly=0$ and the oxygen terms to $(-1+1)Lx=0$. What remains is

$$\varphi_2=\frac{3\varphi_1+\varphi_3}{4}+\frac{\Delta G_C}{4}.\tag{9}$$

The first term is a weighted average, and an average cannot lie below the smaller of its members. If $\Delta G_C>0$, $\varphi_2$ is therefore above at least one of $\varphi_1$ and $\varphi_3$ at every pair of pressures, and the oxynitride has no field. The nitride then borders the oxide directly. Setting $\varphi_1=\varphi_3$ and multiplying by 3 gives $G_1-2Ly=3G_3-3Lx$, or

$$y=\tfrac32x+\frac{G_1-3G_3}{2L}.$$

This line also has slope $3/2$, as the symmetry requires. A measured slope of $3/2$ is thus no evidence that oxynitride is present.

If $\Delta G_C<0$, then at any point where $\varphi_1=\varphi_3$ the oxynitride lies lower than both by $|\Delta G_C|/4$ per silicon atom. Moving far enough along $(2,3)$ brings it below elemental silicon too, so a field exists. If $\Delta G_C=0$, the strip shrinks to a line.

The width follows from

$$\Delta G_A-\Delta G_B=4G_2-2G_1-2G_3=2\Delta G_C.$$

At fixed oxygen pressure the vertical separation, in decades of nitrogen pressure, is

$$w_y=\log_{10}K_A-\log_{10}K_B=-\frac{2\Delta G_C}{L}.\tag{10}$$

At fixed nitrogen pressure the width in decades of oxygen pressure is smaller by the slope:

$$w_x=\frac{w_y}{3/2}=-\frac{4\Delta G_C}{3L}.\tag{11}$$

## 6. Where the borders end

A border is real only where its two solids are also more stable than silicon, that is, where $\varphi<0$. Setting each expression in (5) to zero gives the borders with silicon:

$$\mathrm{Si/Si_3N_4}:\ y=\frac{G_1}{2L};\qquad
\mathrm{Si/SiO_2}:\ x=\frac{G_3}{L};\qquad
\mathrm{Si/Si_2N_2O}:\ y=-\frac{x}{2}+\frac{G_2}{L}.\tag{12}$$

These are horizontal, vertical and of slope $-\tfrac12$. Line (7) starts where it meets the first of them, and line (8) where it meets the second:

$$(x_1,y_1)=\left(\frac{y_1-\log_{10}K_A}{3/2},\ \frac{G_1}{2L}\right),\qquad
(x_2,y_2)=\left(\frac{G_3}{L},\ \tfrac32x_2+\log_{10}K_B\right).\tag{13}$$

From these points the borders run towards higher pressures. The Si/Si$_2$N$_2$O line joins the two points and closes the strip at its low-pressure end.

If silicon melts, $G_1$, $G_2$ and $G_3$ must refer to the liquid in (12) and (13). Lines (7) and (8) do not move, because reactions A and B contain no elemental silicon and its free energy cancels.

## 7. Worked example at 1600 K

The parameters are round values chosen for illustration, not fitted to measurements. The width of the oxygen window is most sensitive to the oxynitride enthalpy: lowering it by 0.3 eV would triple the width, so the window found below is not a prediction for the real material. Enthalpy $H$ and entropy $S$ of formation are held constant, and $G=H-TS$.

| Solid | $H$ (eV) | $S$ (eV/K) | $G$ at 1600 K (eV) |
|---|---:|---:|---:|
| Si$_3$N$_4$ | −7.7 | −0.0034 | −2.26 |
| Si$_2$N$_2$O | −8.7 | −0.0026 | −4.54 |
| SiO$_2$ | −9.4 | −0.0018 | −6.52 |

The entropies are chosen so that reaction C has zero entropy change: $2(-0.0026)+0.0034+0.0018=0$ eV/K. This is a simplification, not a property of the materials. The reaction energies are

$$\Delta G_A=3(-4.54)-2(-2.26)=-9.10\ \text{eV},$$

$$\Delta G_B=2(-6.52)+4.54=-8.50\ \text{eV},$$

$$\Delta G_C=2(-4.54)+2.26+6.52=-0.30\ \text{eV}.$$

With $L=0.3175$ eV, the intercepts are $\log_{10}K_A=9.10/0.3175=28.66$ and $\log_{10}K_B=8.50/0.3175=26.77$. The strip is $0.60/0.3175=1.89$ decades high. By (13), the nitride/oxynitride border starts at $(-21.48,-3.56)$ and the oxynitride/oxide border at about $(-20.5,-4.0)$.

Take a nitrogen pressure of 760 Torr. One bar is 750.06 Torr, so $y=\log_{10}(760/750.06)=0.0057$. Solving (7) and (8) for $x$ with unrounded intercepts gives

$$x_A=\frac{y-\log_{10}K_A}{3/2}=-19.11,\qquad
x_B=\frac{y-\log_{10}K_B}{3/2}=-17.85.$$

The oxynitride is stable for O$_2$ pressures from $5.9\times10^{-17}$ to $1.1\times10^{-15}$ Torr, or $7.9\times10^{-20}$ to $1.4\times10^{-18}$ bar. The window spans 1.26 decades, in agreement with (11). The digits belong to the model; Section 9 shows how strongly they depend on its energies.

At 1200 K and the same nitrogen pressure, the window is $1.9\times10^{-24}$ to $9.1\times10^{-23}$ Torr. It moves down because reactions A and B release heat: their enthalpies are $3(-8.7)+2(7.7)=-10.7$ eV and $2(-9.4)+8.7=-10.1$ eV. It widens to 1.68 decades because $\Delta G_C$ is constant in this model and $w_x$ varies as $1/T$: $1.26\times1600/1200=1.68$. The slopes stay at $3/2$.

## 8. What such an oxygen pressure means

At the upper edge of the 1600 K window, $p_{O_2}/kT$ is about 6.5 molecules per cm$^3$. So small a pressure is best read as a statement of the oxygen chemical potential. A gas mixture can fix it, provided that reactions with the solids do not appreciably change the composition of the mixture. For hydrogen and water vapour, the reaction $2\mathrm{H_2}+\mathrm{O_2}\rightarrow2\mathrm{H_2O}$ with equilibrium constant $K_W$ gives

$$\frac{p_{O_2}}{p_0}=\frac{1}{K_W}\left(\frac{p_{H_2O}}{p_{H_2}}\right)^2,$$

so the control variable is a ratio of two measurable pressures.

The coordinate $x$ refers to O$_2$ molecules, not to all oxygen in the gas. Dissociation obeys $(p_O/p_0)^2=K_O\,p_{O_2}/p_0$, hence $x=2\log_{10}(p_O/p_0)-\log_{10}K_O$. Substitution in (7) or (8) gives

$$y=3\log_{10}\frac{p_O}{p_0}+\text{constant}.$$

Against atomic oxygen the lines are still parallel, but their slope is 3.

The size of $p_O$ follows from the partition functions of the free particles. In atomic units,

$$K_O=\frac{z_O^2}{z_{O_2}}e^{-D/kT},\qquad z_O=\frac{9kT}{p_0\lambda_O^3},$$

$$z_{O_2}=\frac{3kT}{p_0\lambda_{O_2}^3}\,\frac{kT}{2B}\,\frac{1}{1-e^{-\omega/kT}},\qquad
\lambda=\sqrt{\frac{2\pi}{mkT}},\qquad B=\frac{1}{m_Ob^2}.$$

The factors 9 and 3 count the low electronic states, with the small splitting of the atomic levels ignored. The 2 beside $B$ accounts for the identical nuclei. Rough inputs are a bond length $b$ of 1.2 angstrom, a vibrational quantum $\omega$ of 0.2 eV and a dissociation energy $D$ of 5.1 eV from the lowest vibrational level. At the upper edge they give $p_O\approx1.5\times10^{-11}$ Torr, about $10^4$ times the O$_2$ pressure. Spectroscopic constants and the splitting of the atomic levels lower this to about $1.3\times10^{-11}$ Torr. Other molecules, such as NO and the SiO vapour of Section 9, can carry far more oxygen than either. A total-oxygen reading must not be inserted as $x$.

## 9. Departures from the model

**Activities.** A dissolved or diluted solid has $G_i$ replaced by $G_i+L\log_{10}a_i$, where $a_i$ is its activity. Inserting this in $\log_{10}K_A=(2G_1-3G_2)/L$ and $\log_{10}K_B=(G_2-2G_3)/L$ gives the vertical shifts

$$\delta y_A=2\log_{10}a_1-3\log_{10}a_2,\qquad
\delta y_B=\log_{10}a_2-2\log_{10}a_3.\tag{14}$$

Constant activities preserve the slopes. Varying activities need not. Suppose that $\log_{10}a_2$ falls by 0.05 per decade of oxygen pressure while the other two solids stay pure. The slopes become $1.5+3(0.05)=1.65$ and $1.5-0.05=1.45$, and the lines are no longer parallel. This example breaks rule (1): by the slopes of $\varphi_2$ in (4), an activity that varies with $x$ alone in this way means 1.1 oxygen atoms per unit beside 2 nitrogen atoms, so $3n_N+2n_O=8.2$ instead of 8. If the oxynitride changes composition but keeps rule (1), for example by dissolving SiO$_2$, the argument of Section 1 still applies. Its activity is then constant along each border, and the slopes stay at $3/2$.

**Energy errors.** The width depends on $\Delta G_C$, a small difference between large energies. Raising $G_2$ alone by 0.05 eV lowers line A by $3(0.05)/0.3175=0.47$ decades and raises line B by $0.05/0.3175=0.16$ decades. The height of the strip falls from 1.89 to 1.26 decades. A rise of $|\Delta G_C|/2=0.15$ eV removes the field.

**Glass.** If the oxide is a glass with an excess free energy of 0.03 eV per SiO$_2$, line B falls by $2(0.03)/0.3175=0.19$ decades. The oxynitride field grows at the expense of the less stable oxide.

**Thin layers.** Suppose an oxynitride layer of thickness $h$ forms between nitride and oxide, replacing one interface by two. Let $\sigma$ be the extra interface energy per area and $\Omega$ the volume of one Si$_2$N$_2$O unit. The layer contains $h/\Omega$ units per area, each gaining $|\Delta G_C|/2$. With sharp interfaces and no strain, it lowers the energy if

$$h>\frac{2\sigma\Omega}{|\Delta G_C|}.$$

For the assumed values $\sigma=0.03$ eV/angstrom$^2$ and $\Omega=60$ angstrom$^3$, the least thickness is $0.03\times60/0.15=12$ angstrom, or 1.2 nm. A bulk diagram is therefore an unsafe guide for layers of about this thickness.

**Gas and pressure corrections.** For N$_2$, a Lennard-Jones pair potential $u(r)$ with a well of 0.008 eV and a diameter of 3.7 angstrom gives the second virial coefficient

$$B_2=-2\pi\int_0^\infty\left(e^{-u/kT}-1\right)r^2\,dr\approx55\ \text{angstrom}^3$$

by numerical quadrature. At 760 Torr the shift $B_2p/(kT\ln10)$ is about $10^{-4}$ decades. With rough volumes of 70, 60 and 45 angstrom$^3$ for solids 1, 2 and 3, the solid volume changes by $3(60)-2(70)=40$ angstrom$^3$ in reaction A and by $2(45)-60=30$ angstrom$^3$ in reaction B. The larger value of $p\,\Delta V/L$ is about $8\times10^{-5}$ decades. This is an upper bound: the energies $G$ already refer to $p_0$, so the shift at 760 Torr is $(p-p_0)\,\Delta V/L$, about $10^{-6}$ decades. Both corrections are negligible here. At high pressure the ideal pressures must be replaced by fugacities.

**Loss of silicon.** Silica can evaporate by $\mathrm{SiO_2}\rightarrow\mathrm{SiO}+\tfrac12\mathrm{O_2}$, for which

$$\frac{p_{SiO}}{p_0}=\left(\frac{p_{O_2}}{p_0}\right)^{-1/2}
\exp\left(-\frac{G_{SiO}-G_3}{kT}\right).$$

A rough $G_{SiO}=-2.4$ eV gives about 0.07 Torr at the upper edge of the window; a value lower by 0.04 eV gives about 0.09 Torr. The vapour does not shift the borders while the solids stay pure, but a flowing gas can carry silicon away. Evaporation also releases oxygen. At the upper edge, a mixture with 1 bar of hydrogen needs only about 0.1 Torr of water vapour, which is comparable with the SiO pressure. Such a mixture holds the oxygen pressure only if it is renewed fast enough that the evaporating silica does not change its ratio.

**Real processing.** The model temperature is high for device work but lies below the melting point of silicon, roughly 1700 K. A process gas with $10^{-3}$ Torr of O$_2$ at 1600 K and 760 Torr of N$_2$ would lie, with the model energies, about 12 decades of oxygen pressure above the oxynitride window, deep in the oxide field. This holds only if that O$_2$ pressure is maintained at the solid surface, and the SiO vapour works against it. Over the nitride, $p_{SiO}/p_0=\exp[(\varphi_1+\tfrac12Lx-G_{SiO})/kT]$, which reaches about 0.03 Torr at the nitride/oxynitride border. The gas holds oxygen for at most $2\times10^{-3}$ Torr of SiO. If it comes to equilibrium with excess nitride, it therefore settles near $x=-21.5$, inside the nitride field. The nitride then stays bare and loses silicon as SiO (active oxidation). In the model, oxynitride forms from such a gas only above roughly 0.016 Torr of O$_2$. The O$_2$ pressure of a feed gas must not be read as $x$ at the surface without this check. Real films can also be impure, glassy or of variable composition. The glass estimate moves one border by about 0.2 decades, whereas an error of 0.15 eV in $G_2$ can decide whether the field exists at all.

## 10. Procedure for implementation

1. Obtain $G_1$, $G_2$ and $G_3$ at the working temperature from one consistent data set, per formula unit and for the same $p_0$.
2. Evaluate $\Delta G_C$. If it is positive, omit the oxynitride and draw the direct nitride/oxide line of Section 5 from the point $(G_3/L,\ G_1/(2L))$ towards higher pressures.
3. If it is negative, draw (7) and (8) from the end points (13) towards higher pressures, and close the strip with the third line of (12). In either case, complete the silicon field with the other two lines of (12): the horizontal one runs from the start of the nitride's border towards lower oxygen pressure, and the vertical one from the start of the oxide's border towards lower nitrogen pressure.
4. For pressures in another unit, let $q$ be the value of $p_0$ in that unit. Both coordinates increase by $\log_{10}q$, so the intercepts of (7), (8) and the direct nitride/oxide line change by $\log_{10}q-\tfrac32\log_{10}q=-\tfrac12\log_{10}q$. The intercept of the Si/Si$_2$N$_2$O line, whose slope is $-\tfrac12$, changes by $\log_{10}q+\tfrac12\log_{10}q=\tfrac32\log_{10}q$. The horizontal and vertical silicon lines each move by $\log_{10}q$. For Torr, $q=750.06$. The slopes are unchanged.
5. Vary $G_2$ within its uncertainty before using the window as a process limit.

Numbers in the example were calculated in double precision.
